# Double-cantilever crack growth at fixed opening and at fixed load: a program that tests the result

```python
"""Slender double-cantilever beam: energy release rate G and crack length a.
Claim: G = 12 P^2 a^2/(E b^2 h^3) = 3 E h^3 delta^2/(16 a^4), so doubling a
multiplies G by 4 at fixed load P and by 1/16 at fixed total opening delta.
E: Young modulus, b: width, h: thickness of one arm, P: force on each arm.
G is energy per unit crack area. Internal units are SI.
Beam integration and two-dimensional finite elements test the formulas.
"""
import numpy as np
from scipy.integrate import quad, solve_ivp, solve_bvp
from scipy.sparse import csr_matrix, kron, bmat
from scipy.sparse.linalg import spsolve

# Rough typical properties of AlN ceramic and epoxy; chosen dimensions.
E, nu = 320e9, 0.24
h, b, a, delta = 0.635e-3, 5e-3, 15e-3, 60e-6
E_bond, nu_bond, t_bond = 3e9, 0.35, 5e-6
expansion_difference, cooling = 50e-6, 100.0
rough_strength = 300e6
I = b*h**3/12


def G_load(P, length):
    return 12*P**2*length**2/(E*b**2*h**3)


def G_opening(opening, length):
    return 3*E*h**3*opening**2/(16*length**4)


def integrated_opening(P, length):
    """Integrate the curvature of one arm from its clamp; double it."""
    def slope_and_curvature(s, y):
        return [y[1], P*(length-s)/(E*I)]
    sol = solve_ivp(slope_and_curvature, (0, length), [0, 0],
                    rtol=1e-10, atol=1e-18)
    assert sol.success
    return 2*sol.y[0, -1]


def strain_energy(P, length):
    """Strain energy of both arms by quadrature of the bending moment."""
    scaled = quad(lambda z: (P*length*z)**2/(2*E*I)*length, 0, 1,
                  epsabs=0, epsrel=1e-11)[0]
    return 2*scaled


def load_for_opening(opening, length):
    return opening/integrated_opening(1.0, length)


def derivative(function, length):
    step = 1e-3*length
    return (function(length+step)-function(length-step))/(2*step)


P = load_for_opening(delta, a)
P_long = load_for_opening(delta, 2*a)
delta_long = integrated_opening(P, 2*a)


def numerical_G_load(length):
    return -derivative(lambda x: strain_energy(P, x)
                       - P*integrated_opening(P, x), length)/b


def numerical_G_opening(length):
    return -derivative(lambda x: strain_energy(
        load_for_opening(delta, x), x), length)/b


for length in (a, 2*a):
    assert np.isclose(integrated_opening(P, length),
                      8*P*length**3/(E*b*h**3), rtol=1e-7)
    assert np.isclose(numerical_G_load(length), G_load(P, length), rtol=1e-4)
    assert np.isclose(numerical_G_opening(length),
                      G_opening(delta, length), rtol=1e-4)
ratio_load = numerical_G_load(2*a)/numerical_G_load(a)
ratio_opening = numerical_G_opening(2*a)/numerical_G_opening(a)
assert np.isclose(ratio_load, 4, rtol=1e-4)
assert np.isclose(ratio_opening, 1/16, rtol=1e-4)
assert np.isclose(numerical_G_load(a), numerical_G_opening(a), rtol=1e-4)

# At fixed load, half of the supplied work is stored and half released.
work_rate = P*derivative(lambda x: integrated_opening(P, x), a)/b
storage_rate = derivative(lambda x: strain_energy(P, x), a)/b
assert np.isclose(storage_rate, G_load(P, a), rtol=1e-4)
assert np.isclose(work_rate, 2*G_load(P, a), rtol=1e-4)
U = strain_energy(P, a)
U_opening = strain_energy(P_long, 2*a)
U_load = strain_energy(P, 2*a)
released = quad(lambda z: b*a*G_opening(delta, a*z), 1, 2,
                epsabs=0, epsrel=1e-10)[0]
assert np.isclose(U-U_opening, released, rtol=1e-6)


def line_matrices(count, size, first=0):
    """Quadratic-element stiffness, mass and N_i*dN_j/dx matrices."""
    stiffness = np.array([[7, -8, 1], [-8, 16, -8], [1, -8, 7]])/(3*size)
    mass = np.array([[4, 2, -1], [2, 16, 2], [-1, 2, 4]])*size/30
    mixed = np.array([[-3, 4, -1], [-4, 0, 4], [1, -4, 3]])/6
    result = [np.zeros((2*count+1, 2*count+1)) for _ in range(3)]
    for element in range(first, count):
        part = slice(2*element, 2*element+3)
        for target, local in zip(result, (stiffness, mass, mixed)):
            target[part, part] += local
    return [csr_matrix(matrix) for matrix in result]


def plane_compliance(open_columns, dx, bond_stiffness=None):
    """Plane-stress upper arm; symmetry or bond springs beyond the crack."""
    columns, rows = open_columns+24, 4
    Kx, Mx, Ax = line_matrices(columns, dx)
    Ky, My, Ay = line_matrices(rows, h/rows)
    D = E*b/(1-nu**2)
    shear = E*b/(2*(1+nu))
    uu = D*kron(Kx, My)+shear*kron(Mx, Ky)
    vv = D*kron(Mx, Ky)+shear*kron(Kx, My)
    uv = nu*D*kron(Ax.T, Ay)+shear*kron(Ax, Ay.T)
    nx, ny = 2*columns+1, 2*rows+1
    nodes = nx*ny
    free = np.ones(2*nodes, dtype=bool)
    free[(nx-1)*ny] = False  # removes horizontal rigid motion
    if bond_stiffness is None:
        free[nodes+np.arange(2*open_columns, nx)*ny] = False
    else:
        bonded_mass = line_matrices(columns, dx, open_columns)[1]
        bottom = csr_matrix(([1.0], ([0], [0])), shape=(ny, ny))
        vv = vv+bond_stiffness*b*kron(bonded_mass, bottom)
    matrix = bmat([[uu, uv], [uv.T, vv]], format='csr')
    force = np.zeros(2*nodes)
    force[nodes:nodes+ny] = np.asarray(My.sum(axis=1)).ravel()/h
    displacement = spsolve(matrix[free][:, free].tocsc(), force[free])
    return 2*force[free] @ displacement


def plane_C_and_slope(columns, dx, bond_stiffness=None):
    low, middle, high = [plane_compliance(n, dx, bond_stiffness)
                         for n in (columns-1, columns, columns+1)]
    return middle, (high-low)/(2*dx)


def plane_ratios(short, long):
    load_ratio = long[1]/short[1]
    opening_drop = (long[0]/short[0])**2/load_ratio
    return load_ratio, opening_drop


# Slender-limit test: no beam formula enters these finite-element ratios.
slenderness = (10, 20, 40, 80)
scan = [plane_C_and_slope(4*s, h/4) for s in slenderness]
scan_ratios = np.array([plane_ratios(scan[i], scan[i+1]) for i in range(3)])
deviations = np.array([4, 16])-scan_ratios
assert np.all(deviations > 0)
reduction = deviations[:-1]/deviations[1:]
assert np.all((reduction > 1.75) & (reduction < 2.1))
# Removing the leading h/a error leaves a small second-order remainder.
limits = 2*scan_ratios[2]-scan_ratios[1]
assert abs(limits[0]-4) < 0.02 and abs(limits[1]-16) < 0.1

# Example with ideal symmetry plane and with the compliant epoxy layer.
dx = a/96
confined_modulus = E_bond*(1-nu_bond)/((1+nu_bond)*(1-2*nu_bond))
k_bond = confined_modulus/(t_bond/2)
rigid = [plane_C_and_slope(n, dx) for n in (96, 192)]
glued = [plane_C_and_slope(n, dx, k_bond) for n in (96, 192)]


def added_length(slope, length):
    return (np.sqrt(slope*E*b*h**3/24)-length)/h


chi_rigid = [added_length(rigid[i][1], (i+1)*a) for i in range(2)]
chi_glued = [added_length(glued[i][1], (i+1)*a) for i in range(2)]
assert abs(chi_rigid[0]-chi_rigid[1]) < 0.02
assert abs(chi_glued[0]-chi_glued[1]) < 0.02
assert chi_glued[0] > chi_rigid[0] > 0
rigid_ratios = plane_ratios(*rigid)
glued_ratios = plane_ratios(*glued)
for chi, ratios in ((chi_rigid[0], rigid_ratios),
                    (chi_glued[0], glued_ratios)):
    bracket = (2*a+chi*h)/(a+chi*h)
    assert np.isclose(ratios[0], bracket**2, rtol=0.005)
    assert np.isclose(ratios[1], bracket**4, rtol=0.01)
G_glued_load = [P**2*state[1]/(2*b) for state in glued]
G_glued_opening = [delta**2*state[1]/(2*b*state[0]**2) for state in glued]

# Large-deflection check for the most widely opened state.
p = P*(2*a)**2/(E*I)
s = np.linspace(0, 1, 31)
guess = np.array([p*(s-s**2/2), p*(1-s), p*(s**2/2-s**3/6)])
elastica = solve_bvp(
    lambda x, y: np.array([y[1], -p*np.cos(y[0]), np.sin(y[0])]),
    lambda left, right: np.array([left[0], right[1], left[2]]),
    s, guess, tol=1e-9)
assert elastica.success
deflection_change = elastica.y[2, -1]/(p/3)-1
assert abs(deflection_change) < 0.001

# Size the cooling moment against the smallest mechanical root moment.
bond_stress = E_bond/(1-nu_bond)*expansion_difference*cooling
cooling_moment = bond_stress*b*(t_bond/2)*(h/2)
moment_fraction = cooling_moment/(P_long*2*a)
stress = P*a*(h/2)/I
stress_long = P*2*a*(h/2)/I
assert moment_fraction < 0.1 and stress_long < rough_strength

print(f"AlN Young modulus, rough: {E/1e9:.0f} GPa")
print(f"AlN Poisson ratio, rough: {nu:.2f} (no unit)")
print(f"arm thickness h: {h*1e3:.3f} mm")
print(f"width b: {b*1e3:.1f} mm")
print(f"initial crack length a: {a*1e3:.1f} mm")
print(f"doubled crack length: {2*a*1e3:.1f} mm")
print(f"initial slenderness a/h: {a/h:.2f} (no unit)")
print(f"second moment I: {I*1e12:.5f} mm^4")
print(f"initial opening: {delta*1e6:.1f} um")
print(f"initial load: {P:.4f} N")
print(f"load after doubling, fixed opening: {P_long:.4f} N")
print(f"opening after doubling, fixed load: {delta_long*1e6:.1f} um")
print(f"initial root moment: {P*a*1e3:.3f} N mm")
print(f"root moment, doubled, fixed opening: {P_long*2*a*1e3:.3f} N mm")
print(f"root moment, doubled, fixed load: {P*2*a*1e3:.3f} N mm")
print(f"initial stored energy: {U*1e6:.3f} uJ")
print(f"stored energy, doubled, fixed opening: {U_opening*1e6:.3f} uJ")
print(f"stored energy, doubled, fixed load: {U_load*1e6:.3f} uJ")
print(f"initial beam G: {G_load(P, a):.4f} J/m^2")
print(f"beam G, doubled, fixed opening: {G_opening(delta, 2*a):.5f} J/m^2")
print(f"beam G, doubled, fixed load: {G_load(P, 2*a):.4f} J/m^2")
print(f"numerical beam G ratio, fixed opening: {ratio_opening:.6f} (no unit)")
print(f"numerical beam G ratio, fixed load: {ratio_load:.6f} (no unit)")
print(f"work supplied per new area, fixed load: {work_rate:.4f} J/m^2")
print(f"energy stored per new area, fixed load: {storage_rate:.4f} J/m^2")
for size, ratios in zip(slenderness, scan_ratios):
    print(f"2D, a/h={size}: load gain {ratios[0]:.3f}, "
          f"opening drop {ratios[1]:.3f} (no unit)")
print(f"2D extrapolated load gain: {limits[0]:.3f} (no unit)")
print(f"2D extrapolated opening drop: {limits[1]:.3f} (no unit)")
print(f"epoxy Young modulus, rough: {E_bond/1e9:.1f} GPa")
print(f"epoxy Poisson ratio, rough: {nu_bond:.2f} (no unit)")
print(f"epoxy thickness: {t_bond*1e6:.1f} um")
print(f"added length/h, rigid bond: {chi_rigid[0]:.3f} (no unit)")
print(f"added length/h, epoxy bond: {chi_glued[0]:.3f} (no unit)")
print(f"example 2D load gain, rigid bond: {rigid_ratios[0]:.3f} (no unit)")
print(f"example 2D opening drop, rigid bond: {rigid_ratios[1]:.3f} (no unit)")
print(f"example 2D load gain, epoxy: {glued_ratios[0]:.3f} (no unit)")
print(f"example 2D opening drop, epoxy: {glued_ratios[1]:.3f} (no unit)")
print(f"2D epoxy G, initial load: {G_glued_load[0]:.4f} J/m^2")
print(f"2D epoxy G, doubled, same load: {G_glued_load[1]:.4f} J/m^2")
print(f"2D epoxy G, initial opening: {G_glued_opening[0]:.4f} J/m^2")
print(f"2D epoxy G, doubled, same opening: {G_glued_opening[1]:.5f} J/m^2")
print(f"plane-strain modulus increase: {100*(1/(1-nu**2)-1):.2f} percent")
print(f"large-deflection change: {100*deflection_change:.5f} percent")
print(f"epoxy-AlN expansion difference, rough: "
      f"{expansion_difference*1e6:.0f} ppm/K")
print(f"cooling after cure, rough: {cooling:.0f} K")
print(f"cooling moment/smallest root moment: {100*moment_fraction:.2f} percent")
print(f"initial peak bending stress: {stress/1e6:.1f} MPa")
print(f"largest peak bending stress: {stress_long/1e6:.1f} MPa")
print(f"AlN bending strength, rough: {rough_strength/1e6:.0f} MPa")
print("every check passed")
```

It prints:

```
AlN Young modulus, rough: 320 GPa
AlN Poisson ratio, rough: 0.24 (no unit)
arm thickness h: 0.635 mm
width b: 5.0 mm
initial crack length a: 15.0 mm
doubled crack length: 30.0 mm
initial slenderness a/h: 23.62 (no unit)
second moment I: 0.10669 mm^4
initial opening: 60.0 um
initial load: 0.9104 N
load after doubling, fixed opening: 0.1138 N
opening after doubling, fixed load: 480.0 um
initial root moment: 13.656 N mm
root moment, doubled, fixed opening: 3.414 N mm
root moment, doubled, fixed load: 27.312 N mm
initial stored energy: 27.312 uJ
stored energy, doubled, fixed opening: 3.414 uJ
stored energy, doubled, fixed load: 218.494 uJ
initial beam G: 1.0925 J/m^2
beam G, doubled, fixed opening: 0.06828 J/m^2
beam G, doubled, fixed load: 4.3699 J/m^2
numerical beam G ratio, fixed opening: 0.062500 (no unit)
numerical beam G ratio, fixed load: 4.000000 (no unit)
work supplied per new area, fixed load: 2.1849 J/m^2
energy stored per new area, fixed load: 1.0925 J/m^2
2D, a/h=10: load gain 3.758, opening drop 14.126 (no unit)
2D, a/h=20: load gain 3.874, opening drop 15.011 (no unit)
2D, a/h=40: load gain 3.936, opening drop 15.491 (no unit)
2D extrapolated load gain: 3.998 (no unit)
2D extrapolated opening drop: 15.972 (no unit)
epoxy Young modulus, rough: 3.0 GPa
epoxy Poisson ratio, rough: 0.35 (no unit)
epoxy thickness: 5.0 um
added length/h, rigid bond: 0.655 (no unit)
added length/h, epoxy bond: 0.779 (no unit)
example 2D load gain, rigid bond: 3.893 (no unit)
example 2D opening drop, rigid bond: 15.155 (no unit)
example 2D load gain, epoxy: 3.873 (no unit)
example 2D opening drop, epoxy: 15.003 (no unit)
2D epoxy G, initial load: 1.1658 J/m^2
2D epoxy G, doubled, same load: 4.5152 J/m^2
2D epoxy G, initial opening: 0.9595 J/m^2
2D epoxy G, doubled, same opening: 0.06396 J/m^2
plane-strain modulus increase: 6.11 percent
large-deflection change: -0.00658 percent
epoxy-AlN expansion difference, rough: 50 ppm/K
cooling after cure, rough: 100 K
cooling moment/smallest root moment: 2.68 percent
initial peak bending stress: 40.6 MPa
largest peak bending stress: 81.3 MPa
AlN bending strength, rough: 300 MPa
every check passed
```
